# Finite nuclear size and s1/2 levels: the 2γ power law for mercury

## A light nucleus first

Let one electron move about a fixed nucleus of charge $Ze$, spread uniformly through a sphere of radius $R$. Outside the sphere the potential energy is that of a point charge, $V_0(r)=-Z\alpha\hbar c/r$, since $e^2/4\pi\varepsilon_0=\alpha\hbar c$. Inside, the enclosed charge grows as $r^3$, so $dV/dr=Z\alpha\hbar c\,r/R^3$. Integrating inward from $V(R)=-Z\alpha\hbar c/R$ gives

$$V(r)=-\frac{Z\alpha\hbar c}{R}\left(\frac32-\frac{r^2}{2R^2}\right),\qquad r<R .$$

The electron is bound less strongly than by a point charge, because for $r<R$

$$\delta V=V-V_0=Z\alpha\hbar c\left(\frac1r-\frac{3}{2R}+\frac{r^2}{2R^3}\right)\ge 0 .$$

The bracket vanishes at $r=R$, and its derivative $-1/r^2+r/R^3$ is negative for $r<R$.

For small $Z$, the Schrödinger equation and first-order perturbation theory suffice. With $a_0=\hbar/(\alpha mc)$, the normalized radial functions are

$$u_{1s}=2(Z/a_0)^{3/2}\,r\,e^{-Zr/a_0},\qquad u_{2s}=\tfrac{1}{\sqrt2}(Z/a_0)^{3/2}\,r\left(1-\tfrac{Zr}{2a_0}\right)e^{-Zr/2a_0}.$$

Within the nucleus both give $u^2\simeq 4Z^3r^2/(n^3a_0^3)$, with $n=1,2$. The shift needs the integral

$$\int_0^R r^2\left(\frac1r-\frac3{2R}+\frac{r^2}{2R^3}\right)dr=R^2\left(\frac12-\frac12+\frac1{10}\right)=\frac{R^2}{10}.$$

Since $\alpha\hbar c=E_ha_0$, with $E_h$ the Hartree energy,

$$\Delta E_S=Z E_ha_0\,\frac{4Z^3}{n^3a_0^3}\,\frac{R^2}{10}=\frac{Z^2E_h}{10\,n^3}\left(\frac{2ZR}{a_0}\right)^2. \tag{1}$$

The power $R^2$ comes from $u^2\propto r^2$: the density per volume is constant across the nucleus. In the Dirac equation with a point charge this density diverges at the origin, and the power changes.

## Setting and theorem

For $s_{1/2}$ states ($\kappa=-1$) let $P$ and $Q$ be the large and small radial functions, normalized by $\int_0^\infty(P^2+Q^2)dr=1$. With the energy $E$ including $mc^2$, they obey

$$\hbar c\left(P'-\frac Pr\right)=(E-V+mc^2)Q,\qquad \hbar c\left(Q'+\frac Qr\right)=-(E-V-mc^2)P. \tag{2}$$

The subscript 0 marks the point nucleus. I write $k=Z\alpha$, $\gamma=\sqrt{1-k^2}$ and $\Delta E=E-E_0$.

The extended nucleus has $V=V_0$ for $r>R$ and $V=-(k\hbar c/R)\,w(r/R)$ for $r<R$. The shape $w(x)$ is fixed, bounded and continuous, with $0<w(x)\le1/x$. The uniform sphere has $w=\frac32-\frac{x^2}2$. A charged shell has $w=1$.

**Theorem.** Let $k>0$ be fixed with $\gamma>\frac12$. Let $A_n$ be the amplitude in $P_0\to A_nr^\gamma$ at small $r$ for the normalized point-nucleus $ns_{1/2}$ state. As $R\to0$,

$$\Delta E_n=-\frac{2\gamma\beta}{k}\,\hbar c\,A_n^2\,R^{2\gamma}\left[1+O\!\left(\frac{ZR}{a_0}\right)\right], \tag{3}$$

where $\beta<0$ depends on $k$ and on the shape $w$, but not on $R$ or $n$. For $1s$,

$$\Delta E_{1s}\simeq-\frac{2\gamma(1+\gamma)\beta}{\Gamma(2\gamma+1)}\,mc^2\left(\frac{2ZR}{a_0}\right)^{2\gamma}. \tag{4}$$

This is a law for small $R$ at fixed $Z$. The prefactor and the exponent both depend on $Z$, so (4) is not a single power of $Z$. The model has a fixed nucleus and one electron, and leaves out recoil, nuclear polarization, the Breit interaction and QED corrections.

## Lemma 1: the shift as a boundary term

Let $(P_0,Q_0)$ be the point-nucleus bound state, and $(P,Q)$ a solution of (2) at energy $E$ that decays at infinity. Put $W=P_0Q-Q_0P$. Wherever both functions obey (2) with the potential $V_0$ from $r$ outward,

$$\Delta E\int_r^\infty(P_0P+Q_0Q)\,dr'=\hbar c\,W(r). \tag{5}$$

*Proof.* Equations (2) give the four parts of $\hbar cW'$, at first with a general $V$ in the second solution:

- $\hbar cP_0'Q=\hbar cP_0Q/r+(E_0-V_0+mc^2)Q_0Q$
- $\hbar cP_0Q'=-\hbar cP_0Q/r-(E-V-mc^2)P_0P$
- $-\hbar cQ_0'P=\hbar cQ_0P/r+(E_0-V_0-mc^2)P_0P$
- $-\hbar cQ_0P'=-\hbar cQ_0P/r-(E-V+mc^2)Q_0Q$

In the sum the $1/r$ terms and the $mc^2$ terms cancel:

$$\hbar cW'=(E_0-V_0-E+V)(P_0P+Q_0Q).$$

For $V=V_0$ the first factor is $-\Delta E$. Integration from $r$ to infinity, where $W=0$, gives $-\hbar cW(r)=-\Delta E\int_r^\infty(P_0P+Q_0Q)dr'$. ∎

For the true extended-nucleus state, (5) holds at $r=R$ without approximation.

## Lemma 2: two powers near a point charge

At small $r$ the terms in (2) that contain $E$ and $mc^2$ are weaker than $V_0$ by a factor of order $r$. Insert $P=r^s$, $Q=qr^s$ and keep the $1/r$ terms:

$$s-1=kq,\qquad (s+1)q=-k .$$

Multiplying the first equation by $s+1$ and using the second gives $s^2-1=-k^2$. Hence $s=\pm\gamma$, with

$$q_\pm=\frac{-1\pm\gamma}{k},\qquad q_+-q_-=\frac{2\gamma}{k}. \tag{6}$$

The assumptions give $1<2\gamma<2$. The exponents therefore do not differ by an integer, and both power series exist without logarithms. The two solutions are $f_\pm=r^{\pm\gamma}[(1,q_\pm)+O(r)]$, written as pairs $(P,Q)$.

A point-nucleus bound state contains $f_+$ alone, because $r^{-2\gamma}$ is not integrable at the origin for $2\gamma>1$. It follows that $P_0^2+Q_0^2\propto r^{2\gamma}$, and the density per volume goes as $r^{2\gamma-2}$, which diverges. An extended nucleus removes the divergence and admits some $f_-$ outside.

## Lemma 3: the interior fixes one number

With $x=r/R$, equations (2) inside the nucleus become

$$\frac{dP}{dx}-\frac Px=\left[kw+\frac{R(E+mc^2)}{\hbar c}\right]Q,\qquad \frac{dQ}{dx}+\frac Qx=-\left[kw+\frac{R(E-mc^2)}{\hbar c}\right]P. \tag{7}$$

The energy terms carry a factor $R$. The regular solution ($P\sim x$ at the centre) therefore has the surface ratio $Q(R)/P(R)=\rho+O(R)$, where $\rho$ belongs to (7) without those terms. It depends on $k$ and $w$ alone, and it satisfies $q_+<\rho<0$.

*Proof of the bounds.* Without the energy terms, $y=Q/P$ obeys

$$y'=\frac{Q'}P-y\frac{P'}P=-\frac yx-kw-y\left(\frac1x+kwy\right)=-\frac{2y}x-kw(1+y^2),\qquad y(0)=0 .$$

Close to the centre $y\simeq-kw(0)x/3<0$. Later $y$ cannot return to zero from below, because $y'=-kw<0$ at $y=0$.

For the lower bound, note that (6) implies $kq_+^2+2q_++k=0$, or $-2q_+/x=k(1+q_+^2)/x$. Let $d=y-q_+$. Subtracting and adding $kw(1+q_+^2)$ gives

$$d'=-\left[\frac2x+kw(y+q_+)\right]d+k\left(\frac1x-w\right)(1+q_+^2).$$

The last term is not negative, since $w\le1/x$. At the centre $d=-q_+>0$. A linear equation with a non-negative source keeps a positive $d$ positive. Thus $q_+<y<0$ up to $x=1$, and since $y$ stays finite, $P$ has no zero there. ∎

For the shell, $w=1$, the solution is $P=\sin kx$ and $Q=\cos kx-\sin(kx)/(kx)$. The first equation gives this $Q$, and substitution confirms the second. Hence $\rho=\cot k-1/k$.

For the uniform sphere write $P=\sum_{j\ge0}a_jx^{2j+1}$ and $Q=\sum_{j\ge0}b_jx^{2j+2}$ with $a_0=1$. Equating powers gives

$$2j\,a_j=\tfrac{3k}2b_{j-1}-\tfrac k2b_{j-2},\qquad (2j+3)\,b_j=-\tfrac{3k}2a_j+\tfrac k2a_{j-1},$$

where coefficients with a negative index are zero. Then $\rho=\sum b_j/\sum a_j$.

## Proof of the theorem

Take the solution that decays at infinity for an energy $E$ near $E_0$, and continue it inward below $R$ with the point potential $V_0$. This continuation is a device: it agrees with the true state for $r\ge R$. By Lemma 2 it is a combination of $f_+$ and $f_-$. At $E_0$ the coefficient of $f_+$ is $A_n\ne0$, so for nearby $E$ the solution can be scaled to

$$(P,Q)=A_nf_++b\,f_- ,\qquad b(E_0)=0 .$$

**Energy from $b$.** Apply (5) and let $r\to0$. The product of $f_+$ at $E_0$ with $f_+$ at $E$ contributes to $W$ a term that vanishes at least as fast as $r^{2\gamma}$. The product of $f_+$ with $f_-$ tends to $q_--q_+$. The integral converges, as its integrand stays bounded at the origin, and it tends to the normalization integral 1 as $E\to E_0$. Therefore

$$\Delta E\,[1+O(\Delta E)]=\hbar cA_nb\,(q_--q_+)=-\frac{2\gamma}k\,\hbar cA_nb . \tag{8}$$

**Value of $b$.** At $r=R$ the ratio $Q/P$ must equal $\rho+O(R)$:

$$A_nR^\gamma[q_++O(R)]+bR^{-\gamma}[q_-+O(R)]=[\rho+O(R)]\left\{A_nR^\gamma[1+O(R)]+bR^{-\gamma}[1+O(R)]\right\}.$$

Collecting the terms in $b$ on one side gives

$$b=A_n\beta R^{2\gamma}[1+O(R)],\qquad \beta=\frac{q_+-\rho}{\rho-q_-}. \tag{9}$$

By Lemma 3, $\rho>q_+>q_-$, so the numerator is negative and the denominator positive: $\beta<0$.

By (8), $b$ is proportional to $\Delta E$ near $E_0$ with a nonzero factor. Condition (9) therefore has a solution with $\Delta E=O(R^{2\gamma})$, which is the shifted level. Inserting (9) in (8) gives (3). The relative errors are $O(R)$ and $O(R^{2\gamma})$, and for $2\gamma>1$ the first dominates. At fixed $Z$, $O(R)$ is the same as $O(ZR/a_0)$.

**The $1s$ amplitude.** Try $P_0=A_1r^\gamma e^{-\lambda r}$, $Q_0=q_+P_0$. The $1/r$ terms of (2) cancel by (6). The constant terms require

$$E_0+mc^2=-\hbar c\lambda/q_+,\qquad E_0-mc^2=\hbar c\lambda q_+ .$$

Their difference is $2mc^2=-\hbar c\lambda(1+q_+^2)/q_+=2\hbar c\lambda/k$, where $1+q_+^2=-2q_+/k$ was used. Thus $\lambda=kmc/\hbar=Z/a_0$ and $E_0=mc^2(1+kq_+)=\gamma mc^2$. Also $1+q_+^2=2(1-\gamma)/k^2=2/(1+\gamma)$, because $k^2=(1-\gamma)(1+\gamma)$. Normalization then gives

$$A_1^2=\frac{1+\gamma}{2\,\Gamma(2\gamma+1)}\left(\frac{2Z}{a_0}\right)^{2\gamma+1}. \tag{10}$$

Put (10) in (3) and use $\hbar c\,(2Z/a_0)/k=2mc^2$. The result is (4). ∎

**Remark on higher $n$.** For $ns$, put $P_0=r^\gamma e^{-\lambda r}\sum_{j=0}^{n-1}p_jr^j$, and likewise $Q_0$ with coefficients $q_j$, where $q_0=q_+p_0$. With $\epsilon_\pm=(E_0\pm mc^2)/\hbar c$, (2) gives

$$(\gamma+j-1)p_j-kq_j=\lambda p_{j-1}+\epsilon_+q_{j-1},\qquad(\gamma+j+1)q_j+kp_j=\lambda q_{j-1}-\epsilon_-p_{j-1},$$

with $\lambda^2=-\epsilon_+\epsilon_-$. The series ends at $N=n-1$ if $\lambda p_N+\epsilon_+q_N=0$. Multiply the first equation by $\lambda$, the second by $\epsilon_+$, and subtract: the right-hand sides cancel. At $j=N$ the remainder is $2\lambda(\gamma+N)=k(\epsilon_++\epsilon_-)$, or $\hbar c\lambda(\gamma+N)=kE_0$. This fixes $E_0$ and $\lambda$. Normalization, through integrals of powers times $e^{-2\lambda r}$, fixes $A_n=p_0$.

## Two first-order theories as limits and rivals

**Return of $R^2$.** For $k\to0$ the sphere has $P\simeq x$, and (7) gives $(xQ)'\simeq-kx^2(\frac32-\frac{x^2}2)$. Hence $\rho\simeq-k(\frac12-\frac1{10})=-\frac25k$. With $q_+\simeq-k/2$ and $q_-\simeq-2/k$,

$$\beta\simeq\frac{-k/2+2k/5}{2/k}=-\frac{k^2}{20}.$$

Then (4) becomes $\frac1{10}k^2mc^2(2ZR/a_0)^2$. Since $E_h=\alpha^2mc^2$, this is (1) for $n=1$. For $Z=1$ and $R=1$ fm the ratio of (4) to (1) is 1.0006.

**First order with Dirac functions.** Keep the point-nucleus $1s$ function but average $\delta V$ over it. With $s=2\gamma$, the leading integral is

$$\int_0^1x^s\left(\frac1x-\frac32+\frac{x^2}2\right)dx=\frac1s-\frac3{2(s+1)}+\frac1{2(s+3)}=\frac3{s(s+1)(s+3)} .$$

It is multiplied by $k\hbar c\,R^{2\gamma}A_1^2(1+q_+^2)$. By (10), and since $k\hbar c(2Z/a_0)=2k^2mc^2$,

$$\Delta E_D\simeq\frac{6k^2mc^2}{s(s+1)(s+3)\,\Gamma(s+1)}\left(\frac{2ZR}{a_0}\right)^{2\gamma}. \tag{11}$$

The exponent is right. The coefficient agrees with (4) as $k\to0$, where $s\to2$ and (11) becomes $\frac1{10}k^2mc^2(2ZR/a_0)^2$, but it need not agree at finite $k$. Inside the nucleus the true function solves (7), which for $R\to0$ contains only $k$ and $w$, while the unperturbed function goes as $x^\gamma$. The depth of the potential is proportional to $1/R$ and its range to $R$, so this difference does not shrink with $R$. The ratio of (11) to (4) for the sphere depends on $k$ alone.

## One-electron mercury

Take $Z=80$ and a chosen round radius $R=7$ fm for the uniform sphere. Then $k=0.58379$, $\gamma=0.81191$, and the exponent is $2\gamma=1.6238$. The small parameter is

$$\frac{2ZR}{a_0}=\frac{2\times80\times7}{52917.72}=0.021165,\qquad(0.021165)^{1.6238}=1.9104\times10^{-3}.$$

The interior series gives $\rho=-0.24245$. With $q_+=-0.32220$ and $q_-=-3.10370$,

$$\beta=\frac{-0.32220+0.24245}{-0.24245+3.10370}=-0.02787 .$$

Equation (4), with $\Gamma(2\gamma+1)=1.45561$, gives

$$\Delta E_{1s}\simeq\frac{1.6238\times1.8119\times0.02787}{1.45561}\times510999\ \text{eV}\times1.9104\times10^{-3}=55.0\ \text{eV}.$$

First-order Schrödinger theory gives

$$\Delta E_S=\frac{80^2\times27.2114\ \text{eV}}{10}\,(0.021165)^2=7.80\ \text{eV}.$$

Direct numerical solution of (2), with all energy terms kept, gives 54.05 eV. This value belongs to the model radius. For an rms charge radius of 5.4648 fm, close to that of mercury-202, a uniform sphere ($R=7.055$ fm) gives 54.74 eV and a Fermi distribution with skin thickness 2.3 fm gives 54.63 eV. The three treatments of the relativistic problem, and (1), compare as follows.

| $1s$ shift, $R=7$ fm | eV |
|---|---|
| Schrödinger, first order (1) | 7.80 |
| Dirac, first order, leading term (11) | 69.6 |
| Dirac, small-$R$ law (4) | 55.0 |
| Dirac, numerical | 54.05 |

The first-order Schrödinger formula (1) is too small by a factor of 6.93. For the small-$R$ law the factor is 7.05, which splits into $(2ZR/a_0)^{2\gamma-2}=4.265$ from the changed power and 1.653 from the coefficients. The first part grows without limit as $R\to0$, so no constant correction factor repairs (1). The leading first-order Dirac term (11) exceeds the small-$R$ law by 27 percent.

The numerical shift lies below the small-$R$ law by 1.7 percent of the law at 7 fm. At the artificial radii 0.7 and 0.07 fm the deficit is 0.17 and 0.017 percent. It falls in proportion to $R$, as the error term in (3) allows. Between these two radii the numerical shift rises by a factor of 41.99, where $R^2$ would give 100. The corresponding exponent is 1.6231, close to $2\gamma$.

For $2s$ at 7 fm the numerical shift is 9.23 eV, the law (3) gives 9.41 eV, and (1) gives 0.975 eV. The ratio of the numerical shift to (1) is now 9.47. In (3) the level enters through $A_n^2$ alone, so $A_2^2/A_1^2=9.41/55.0=0.171$, compared with $1/n^3=0.125$ in (1). A shell of radius 0.7 fm shifts $1s$ by 1.983 eV, and a sphere of the same radius by 1.306 eV. The law gives 1.987 and 1.308 eV: the shape alters $\beta$ and leaves the power unchanged. The numerical check tests the law for these cases and for $Z=50$.

## Where the law stops

The energy terms in (7) act through $ZR/a_0=kRmc/\hbar$. The term $R(E+mc^2)/\hbar c$, of order $Rmc/\hbar$, multiplies $Q$, and by Lemma 3 $|Q/P|<|q_+|=k/(1+\gamma)$ at leading order, so it changes $P$ by a relative amount of order $ZR/a_0$. The term $R(E-mc^2)/\hbar c$ is of order $k^2Rmc/\hbar$, since $1-\gamma=k^2/(1+\gamma)$, which is a fraction of order $ZR/a_0$ of $kw$. For mercury at 7 fm, $ZR/a_0=0.0106$, and the deficit found above was 1.7 percent of the law. The interior energy terms set the order of this error but not its sign: by themselves they raise $|\beta|$ by about 0.9 percent, and the corrections outside the nucleus, such as the $O(r)$ terms of $f_\pm$, outweigh them. For a light nucleus $ZR/a_0$ is far smaller. For the lightest nuclei the exponent is near 2 and (1) serves as well, as the ratio 1.0006 for $Z=1$ and $R=1$ fm shows. This agreement fades quickly with $Z$: the Dirac $1s$ shift exceeds (1) by 1.6 percent for $Z=6$, $R=3$ fm, and by 16 percent for $Z=20$, $R=4.5$ fm, where (4) is still good to 0.2 percent.

At the other end, $\gamma>\frac12$ means $Z\alpha<\sqrt3/2$, or $Z$ up to 118. Close to this limit the terms of order $R$ and $R^{2\gamma}$ are comparable over a wide range of $R$, and the proportionality of the error to $R$ sets in slowly: for $Z=118$ the deficit is 2.8, 4.2 and 5.4 times $ZR/a_0$ at 7.5, 0.75 and 0.075 fm, which is 4.7 percent of the law at 7.5 fm. Beyond that, the $O(R^{2\gamma})$ corrections in the proof are no longer smaller than those of order $R$, and the error estimate in (3) must be changed. For $Z\alpha>1$ the exponent $\gamma$ is imaginary, and the point-nucleus level used as the reference is lost.

## Calculated quantities

```
Nuclear charge number Z: 80
Uniform-sphere radius R: 7.0 fm
Bohr radius a0: 52917.72 fm
Electron rest energy mc^2: 510998.95 eV
Hartree energy: 27.21139 eV
Z alpha: 0.583788
gamma: 0.811906
Exponent 2 gamma: 1.623812
2ZR/a0: 0.021165
ZR/a0: 0.010582
(2ZR/a0)^(2 gamma): 1.910366e-03
Gamma(2 gamma + 1): 1.455614
q_plus: -0.322196
q_minus: -3.103704
Surface ratio rho, sphere: -0.242446
Surface ratio rho, shell: -0.199166
beta, sphere: -0.027872
beta, shell: -0.042358
Point-nucleus 1s energy minus mc^2: -96115.84 eV
1s shift, numerical, R=7 fm: 54.051 eV
1s shift, small-R law, R=7 fm: 54.997 eV
  numerical/law - 1: -1.719 percent
1s shift, numerical, R=0.7 fm: 1.3055 eV
1s shift, small-R law, R=0.7 fm: 1.3077 eV
  numerical/law - 1: -0.170 percent
1s shift, numerical, R=0.07 fm: 0.031091 eV
1s shift, small-R law, R=0.07 fm: 0.031097 eV
  numerical/law - 1: -0.017 percent
Numerical zero-shift check: 2.8e-11 eV
Numerical exponent, 0.07 to 0.7 fm: 1.6231
Shift ratio, R=0.7 over 0.07 fm: 41.99
1s shift from surface identity, R=7 fm: 54.0513 eV
1s first-order Schrodinger, R=7 fm: 7.8013 eV
1s first-order Dirac, R=7 fm: 69.6119 eV
Numerical/Schrodinger, 1s: 6.929
Small-R law/Schrodinger, 1s: 7.050
  factor (2ZR/a0)^(2 gamma-2): 4.265
  coefficient ratio: 1.653
First-order Dirac/small-R law, 1s: 1.266
2s shift, numerical, R=7 fm: 9.2317 eV
2s shift, small-R law, R=7 fm: 9.4105 eV
2s first-order Schrodinger, R=7 fm: 0.9752 eV
Numerical/Schrodinger, 2s: 9.467
1s shell shift, numerical, R=0.7 fm: 1.98306 eV
1s shell shift, small-R law, R=0.7 fm: 1.98739 eV
Z=50 1s shift, numerical, R=0.7 fm: 0.03602 eV
Z=50 1s shift, small-R law, R=0.7 fm: 0.03606 eV
Law/Schrodinger for Z=1, R=1 fm: 1.00062
```
